# Dunham coefficients from the expansion constants of the potential

## 1. Premises and conventions

- Two nuclei of reduced mass $\mu$ move on one potential curve $V(r)$, which does not depend on the nuclear masses. Electronic angular momentum and spin are zero.
- $V$ is a single well with its minimum $V(r_e)=0$. It is analytic near $r_e$, and $V''(r_e)>0$.
- The vibrational quantum number $v$ and the rotational quantum number $J$ stay fixed while $\mu$ grows. All expansions are formal power series; their convergence is not claimed.
- $E$, $V$, $a_0$, $B_e$, $\omega_e$ and $Y_{kl}$ are energies. Division by $hc$ gives wavenumbers.

The radial function $u(r)$, which is $r$ times the radial factor of the wave function, obeys

$$-\frac{\hbar^2}{2\mu}\frac{d^2u}{dr^2}+\left[V(r)+\frac{\hbar^2J(J+1)}{2\mu r^2}\right]u=Eu. \tag{1}$$

The expansion constants $a_j$ are defined by

$$V=a_0\xi^2\left(1+a_1\xi+a_2\xi^2+\dots\right),\qquad \xi=\frac{r-r_e}{r_e}. \tag{2}$$

Define the rotational constant and the harmonic quantum:

$$B_e=\frac{\hbar^2}{2\mu r_e^2},\qquad \omega_e=\hbar\sqrt{\frac{V''(r_e)}{\mu}}.$$

By (2), $V''(r_e)=2a_0/r_e^2$. Hence $\omega_e^2=4a_0B_e$, or

$$a_0=\frac{\omega_e^2}{4B_e}.$$

The Dunham coefficients $Y_{kl}$ are defined by the expansion of the levels, measured from the minimum of $V$:

$$E_{vJ}=\sum_{k,l\ge0}Y_{kl}\left(v+\tfrac12\right)^k\left[J(J+1)\right]^l. \tag{3}$$

**Dimensionless form.** Introduce

$$\delta=\sqrt{\frac{B_e}{a_0}}=\frac{2B_e}{\omega_e},\qquad t=\delta\left(v+\tfrac12\right),\qquad \lambda=\delta^2J(J+1),\qquad \varepsilon=\frac{E}{a_0}.$$

Divide (1) by $a_0$. With primes for $d/d\xi$,

$$-\delta^2u''+U(\xi)\,u=\varepsilon u,\qquad U=\xi^2\left(1+a_1\xi+a_2\xi^2+\dots\right)+\frac{\lambda}{(1+\xi)^2}. \tag{4}$$

The constants $r_e$ and $a_j$ are independent of mass, so $\delta\propto\mu^{-1/2}$. The small quantities of the expansion are $\delta$, $t$ and $\lambda$.

## 2. Quantisation condition through second order

**Riccati equation.** Put $Q=\varepsilon-U$ and

$$u=\exp\left(\frac{i}{\delta}\int P\,d\xi\right).$$

Then $-\delta^2u''=(P^2-i\delta P')u$, and (4) becomes

$$P^2-i\delta P'=Q. \tag{5}$$

Insert $P=P_0+\delta P_1+\delta^2P_2+\dots$ and compare powers of $\delta$, treating $Q$ as given:

$$P_0^2=Q,\qquad 2P_0P_1=iP_0',\qquad 2P_0P_2+P_1^2=iP_1'.$$

Solve in turn:

$$P_0=\sqrt Q,\qquad P_1=\frac{iQ'}{4Q},\qquad P_2=-\frac{Q''}{8Q^{3/2}}+\frac{5Q'^2}{32Q^{5/2}}. \tag{6}$$

**Contour.** By the oscillation theorem, the state $v$ has $v$ nodes. Take a counterclockwise contour $C$ in the complex $\xi$ plane, with these premises:

- $U$ is analytic on and inside $C$, so $\xi=-1$ lies outside.
- $C$ encloses the two turning points and the $v$ nodes, and no other zero of $Q$ or $u$.
- On $C$, the series for $P$ represents $-i\delta\,u'/u$.

Cut the plane between the turning points. Since $C$ encloses two simple zeros of $Q$, $\sqrt Q$ is single-valued on $C$. Choose it positive just below the cut. Then $iP_0$ is negative to the right of the well and positive to the left, so $u$ decays on both sides.

**Node count.** The argument principle gives $\oint (u'/u)\,d\xi=2\pi iv$. With $u'/u=iP/\delta$,

$$\oint P\,d\xi=2\pi\delta\,v. \tag{7}$$

**Odd orders.** Split $P=P_++P_-$ into even and odd powers of $\delta$. The odd part of (5) is $2P_+P_-=i\delta P_+'$. Therefore

$$P_-=\frac{i\delta}{2}\left(\ln P_+\right)'=\frac{i\delta}{4}\frac{Q'}{Q}+\frac{i\delta}{2}\left[\ln\left(1+\delta^2\frac{P_2}{P_0}+\dots\right)\right]'.$$

Expanded in $\delta$, the last logarithm is single-valued on $C$ term by term. Its derivative integrates to zero. The two zeros of $Q$ give $\oint(Q'/Q)\,d\xi=4\pi i$, so

$$\oint P_-\,d\xi=-\pi\delta.$$

Moving this term to the right of (7) turns $v$ into $v+\frac12$:

$$\sum_{n\ge0}\delta^{2n}\oint P_{2n}\,d\xi=2\pi t. \tag{8}$$

**Second order.** Use $(Q'Q^{-3/2})'=Q''Q^{-3/2}-\frac32Q'^2Q^{-5/2}$ to rewrite (6):

$$P_2=-\frac{Q''}{48\,Q^{3/2}}-\frac{5}{48}\left(\frac{Q'}{Q^{3/2}}\right)'.$$

The total derivative drops out on $C$. Further, $Q''=-U''$ and $Q^{-3/2}=-2\,\partial_\varepsilon Q^{-1/2}$. The contour is held fixed, so $\partial_\varepsilon$ can be taken outside the integral. Equation (8) becomes

$$I_0-\frac{\delta^2}{24}\frac{\partial I_2}{\partial\varepsilon}+O(\delta^4)=2\pi t, \tag{9}$$

$$I_0=\oint\sqrt{\varepsilon-U}\,d\xi,\qquad I_2=\oint\frac{U''}{\sqrt{\varepsilon-U}}\,d\xi.$$

Both integrands are integrable at the turning points. Both contours can therefore be shrunk onto the cut.

## 3. Levels of a general anharmonic well

Let $U$ have its minimum $U_m$ at $\xi_m$. With $x=\xi-\xi_m$, write

$$U=U_m+Ax^2\left(1+b_1x+b_2x^2+\dots\right),\qquad W=\varepsilon-U_m. \tag{10}$$

The quantities $\xi_m$, $U_m$, $A$ and $b_j$ depend on $\lambda$; they are found in Section 5.

**Change of variable.** Define $s$ by $U-U_m=As^2$, with $s\approx x$ near the minimum. The square root of (10) gives

$$s=x+\frac{b_1}{2}x^2+\left(\frac{b_2}{2}-\frac{b_1^2}{8}\right)x^3+\dots$$

Since $ds/dx=1$ at $x=0$, the map has an analytic inverse $x=s+c_2s^2+c_3s^3+\dots$ there. Insert this inverse. The coefficients of $s^2$ and $s^3$ must vanish:

$$c_2+\frac{b_1}{2}=0,\qquad c_3+b_1c_2+\frac{b_2}{2}-\frac{b_1^2}{8}=0.$$

Thus

$$c_2=-\frac{b_1}{2},\qquad c_3=\frac{5b_1^2}{8}-\frac{b_2}{2}. \tag{11}$$

The turning points are $s=\pm s_0$, with $s_0^2=W/A$. Put $s=s_0\sin\theta$. One circuit of the cut is $0\le\theta\le2\pi$, and on it

$$\sqrt Q=\sqrt A\,s_0\cos\theta,\qquad ds=s_0\cos\theta\,d\theta.$$

Odd powers of $\sin\theta$ integrate to zero in both integrals below.

**First integral.** With $dx/ds=1+2c_2s+3c_3s^2+\dots$,

$$I_0=\sqrt A\,s_0^2\int_0^{2\pi}\cos^2\theta\left(1+2c_2s_0\sin\theta+3c_3s_0^2\sin^2\theta+\dots\right)d\theta.$$

The integrals of $\cos^2\theta$ and $\cos^2\theta\sin^2\theta$ are $\pi$ and $\pi/4$. Hence

$$I_0=\frac{\pi}{\sqrt A}\left[W+\frac{3c_3}{4A}W^2+O(W^3)\right]. \tag{12}$$

**Second integral.** Here $U''dx=d(U')$, and the chain rule gives

$$U'=\frac{2As}{dx/ds}=2As\left[1-2c_2s+(4c_2^2-3c_3)s^2+\dots\right].$$

Differentiate with respect to $s$ and use $ds/\sqrt Q=d\theta/\sqrt A$:

$$I_2=2\sqrt A\int_0^{2\pi}\left[1-4c_2s_0\sin\theta+3(4c_2^2-3c_3)s_0^2\sin^2\theta+\dots\right]d\theta,$$

$$I_2=2\pi\sqrt A\left[2+3(4c_2^2-3c_3)\frac WA+O(W^2)\right].$$

By (11), $4c_2^2-3c_3=\frac12\left(3b_2-\frac74b_1^2\right)$. So

$$\frac{\partial I_2}{\partial\varepsilon}=\frac{3\pi}{\sqrt A}\left(3b_2-\frac74b_1^2\right)+O(W). \tag{13}$$

**Solution for the energy.** Insert (12) and (13) in (9) and multiply by $\sqrt A/\pi$:

$$W+\frac{3c_3}{4A}W^2-\frac{\delta^2}{8}\left(3b_2-\frac74b_1^2\right)+O(W^3,\delta^2W,\delta^4)=2\sqrt A\,t.$$

To lowest order $W=2\sqrt A\,t$. With this value the quadratic term equals $3c_3t^2$, and (11) gives $-3c_3=\frac32\left(b_2-\frac54b_1^2\right)$. Therefore

$$\varepsilon=U_m+2\sqrt A\,t+\frac32\left(b_2-\frac54b_1^2\right)t^2+\frac{\delta^2}{8}\left(3b_2-\frac74b_1^2\right)+O(t^3,\delta^2t,\delta^4). \tag{14}$$

The terms in $t$ and $t^2$ come from $I_0$. The term in $\delta^2$ comes from $I_2$, the second-order WKB correction.

## 4. Form of the full series and mass scaling

Write $F_n(\varepsilon,\lambda)=\oint P_{2n}\,d\xi$. Keep $C$ fixed as $\varepsilon$ and $\lambda$ go to zero. The turning points then merge inside $C$, and $Q$ stays nonzero on $C$. Each $F_n$ is therefore analytic at $\varepsilon=\lambda=0$, which justifies the remainder $O(\delta^4)$ used above. As a function of $\varepsilon$ and $\lambda$, it contains the constants $a_1,a_2,\dots$ and no mass.

Equation (8) reads

$$F_0(\varepsilon,\lambda)+\delta^2F_1(\varepsilon,\lambda)+\delta^4F_2(\varepsilon,\lambda)+\dots=2\pi t.$$

At $\lambda=0$ one has $A=1$ and $W=\varepsilon$. Then (12) gives $F_0(0,0)=0$ and $\partial_\varepsilon F_0(0,0)=\pi\ne0$. By the implicit function theorem for formal power series there is a unique solution

$$\varepsilon=\sum_{k,l,n\ge0}C_{kln}\,t^k\lambda^l\delta^{2n},\qquad C_{000}=0, \tag{15}$$

with mass-independent numbers $C_{kln}$. Insert the definitions of $t$ and $\lambda$ and compare with (3):

$$Y_{kl}=a_0\,\delta^{\,k+2l}\left(C_{kl0}+C_{kl1}\delta^2+\dots\right). \tag{16}$$

Consequences:

- If $C_{kl0}\ne0$, the leading mass dependence is $Y_{kl}\propto\mu^{-(k+2l)/2}$.
- Corrections to a leading term are of relative order $\delta^2=4B_e^2/\omega_e^2$.
- The numbers $C_{kl0}$ follow from $F_0=2\pi t$, the first-order WKB condition.
- $Y_{00}$ is an exception to the scaling rule, because $C_{000}=0$. It starts with $a_0C_{001}\delta^2\propto\mu^{-1}$.

For two isotopologues with reduced masses $\mu$ and $\tilde\mu$, put $\rho=\sqrt{\mu/\tilde\mu}$. With nonzero leading coefficients,

$$\frac{\tilde Y_{kl}}{Y_{kl}}=\rho^{\,k+2l}\left[1+O(\delta^2)\right]\quad(k+l>0),\qquad \frac{\tilde Y_{00}}{Y_{00}}=\rho^2\left[1+O(\delta^2)\right]. \tag{17}$$

## 5. Rotation

Expand the centrifugal term of (4):

$$U=\xi^2+a_1\xi^3+a_2\xi^4+\dots+\lambda\left(1-2\xi+3\xi^2-4\xi^3+\dots\right).$$

**Position of the minimum.** The condition $U'=0$ is

$$2\xi+3a_1\xi^2-2\lambda+6\lambda\xi+\dots=0.$$

One iteration from $\xi=\lambda$ gives

$$\xi_m=\lambda-\left(3+\tfrac32a_1\right)\lambda^2+O(\lambda^3).$$

For small $\lambda$, rotation moves the minimum outward.

**Value at the minimum.** $U$ is stationary at $\xi_m$. An error of order $\lambda^2$ in the position thus changes $U$ at order $\lambda^4$, and it suffices to insert $\xi=\lambda$:

$$U_m=\lambda^2+a_1\lambda^3+\lambda-2\lambda^2+3\lambda^3+O(\lambda^4)=\lambda-\lambda^2+(3+a_1)\lambda^3+O(\lambda^4). \tag{18}$$

**Curvature.** By (10), $A=\frac12U''(\xi_m)$, so

$$A=1+3a_1\xi_m+3\lambda+O(\lambda^2)=1+3(1+a_1)\lambda+O(\lambda^2),$$

$$2\sqrt A=2+3(1+a_1)\lambda+O(\lambda^2). \tag{19}$$

The part $3\lambda$ is the curvature of the centrifugal term. The part $3a_1\lambda$ is the change in the curvature of $V$ at the displaced minimum.

**Anharmonic constants.** The derivatives of $U$ at $\xi_m$ differ by $O(\lambda)$ from their values at $\lambda=0$. Hence

$$b_1=a_1+O(\lambda),\qquad b_2=a_2+O(\lambda). \tag{20}$$

## 6. The coefficients

Insert (18)–(20) in (14):

$$\varepsilon=2t+\lambda+\frac32\left(a_2-\frac54a_1^2\right)t^2+3(1+a_1)\,t\lambda-\lambda^2+(3+a_1)\lambda^3+\frac{\delta^2}{8}\left(3a_2-\frac74a_1^2\right)+\dots \tag{21}$$

Each omitted term is a multiple of $t^3$, $t^2\lambda$, $t\lambda^2$, $\lambda^4$, $\delta^2t$, $\delta^2\lambda$ or $\delta^4$. None of these contributes to a monomial displayed in (21). The displayed coefficients are therefore the complete $C_{kln}$ of (15).

The prefactors in (16) follow from $a_0=\omega_e^2/4B_e$ and $\delta=2B_e/\omega_e$:

$$a_0\delta=\frac{\omega_e}{2},\quad a_0\delta^2=B_e,\quad a_0\delta^3=\frac{2B_e^2}{\omega_e},\quad a_0\delta^4=\frac{4B_e^3}{\omega_e^2},\quad a_0\delta^6=\frac{16B_e^5}{\omega_e^4}.$$

**Result**, each coefficient at its leading order in $\delta$:

$$\boxed{\begin{aligned}
Y_{10}&=\omega_e, & Y_{01}&=B_e,\\
Y_{20}&=\frac{3B_e}{2}\left(a_2-\frac54a_1^2\right), & Y_{11}&=\frac{6B_e^2}{\omega_e}(1+a_1),\\
Y_{02}&=-\frac{4B_e^3}{\omega_e^2}, & Y_{03}&=\frac{16B_e^5}{\omega_e^4}(3+a_1),\\
Y_{00}&=\frac{B_e}{8}\left(3a_2-\frac74a_1^2\right). &&
\end{aligned}} \tag{22}$$

Consequences at this order:

- $Y_{02}$ is negative and independent of the anharmonic constants.
- The coefficient of $J(J+1)$, namely $B_e+Y_{11}(v+\frac12)$, falls with $v$ if $a_1<-1$. In a harmonic well, where $a_1=0$, it rises.
- The cubic constant lowers $Y_{20}$ whatever its sign. The vibrational spacings shrink with $v$ if $a_2<\frac54a_1^2$.

## 7. The constant term in spectroscopic constants

Define $\omega_ex_e=-Y_{20}$ and $\alpha_e=-Y_{11}$, with the leading values (22). Solve these two relations for the potential constants:

$$a_1=-1-\frac{\alpha_e\omega_e}{6B_e^2},\qquad a_2=\frac54a_1^2-\frac{2\,\omega_ex_e}{3B_e}. \tag{23}$$

Eliminate $a_2$ from $Y_{00}$:

$$Y_{00}=\frac{B_e}{8}\left(\frac{15}{4}a_1^2-\frac74a_1^2\right)-\frac{\omega_ex_e}{4}=\frac{B_e}{4}a_1^2-\frac{\omega_ex_e}{4}.$$

Insert $a_1$ from (23) and expand the square:

$$\boxed{Y_{00}=\frac{B_e}{4}+\frac{\alpha_e\omega_e}{12B_e}+\frac{\alpha_e^2\omega_e^2}{144B_e^3}-\frac{\omega_ex_e}{4}} \tag{24}$$

$Y_{00}$ cancels from every difference of levels. The four constants on the right of (24) are fixed at leading order by such differences. Level spacings thus determine the zero-point energy through order $B_e$:

$$E_{00}=\frac{\omega_e}{2}-\frac{\omega_ex_e}{4}+Y_{00}+O(a_0\delta^3). \tag{25}$$

## 8. Check against a solvable well

Take the Kratzer potential $V=a_0\xi^2/(1+\xi)^2$. Its expansion (2) has $a_1=-2$ and $a_2=3$. With $z=1+\xi$,

$$U=1-\frac2z+\frac{1+\lambda}{z^2}.$$

Equation (4) is then a radial Coulomb problem. Its angular parameter $L>0$ is given by $\delta^2L(L+1)=1+\lambda$, and its levels are $\varepsilon=1-[\delta(v+L+1)]^{-2}$.

Put $g=\lambda+\delta^2/4$. Then $\delta(L+\frac12)=\sqrt{1+g}$, and

$$\varepsilon=1-\frac{1}{\left(t+\sqrt{1+g}\right)^2}=2t+g-3t^2-3tg-g^2+\dots$$

The coefficients of $t^2$, $t\lambda$, $\lambda^2$ and $\delta^2$ are $-3$, $-3$, $-1$ and $\frac14$. At $t=0$ the level is $g/(1+g)$, so the coefficient of $\lambda^3$ is $1$. Equation (21) with $a_1=-2$ and $a_2=3$ gives the same five numbers.

## 9. Numerical illustration: a model hydride

Take a model of a diatomic process gas with the masses of HCl and DCl: 1.008 amu for H, 2.014 amu for D and 34.969 amu for Cl. Assume the potential

$$V=\frac{a_0}{\beta^2}\,y^2\left(1+qy^2\right),\qquad y=1-e^{-\beta\xi}.$$

The assumed parameters are $r_e$ = 0.13 nm, $V''(r_e)$ = 500 N/m, $\beta$ = 2.4 and $q$ = 0.05. All results below are the model's.

Expansion in $\xi$ gives $y^2=\beta^2\xi^2\left(1-\beta\xi+\frac{7}{12}\beta^2\xi^2+\dots\right)$ and $y^4=\beta^4\xi^4+\dots$, so

$$a_1=-\beta,\qquad a_2=\left(\tfrac{7}{12}+q\right)\beta^2.$$

By (22), $Y_{00}=\frac38q\beta^2B_e$, which vanishes for the Morse curve $q=0$.

The parameters give $a_0/hc$ = 2.13 × 10⁵ cm⁻¹, $a_1$ = −2.40 and $a_2$ = 3.648. The reduced masses are 0.9798 amu and 1.904 amu, so $\rho$ = 0.7173. The expansion parameter $\delta$ is 0.00692 for the H species and 0.00496 for the D species.

Equation (22) gives the following coefficients, whose ratios are those of (17).

| Coefficient | H species (cm⁻¹) | D species (cm⁻¹) | Ratio D/H |
|---|---|---|---|
| $Y_{10}$ | 2943.07 | 2111.01 | $\rho$ |
| $Y_{01}$ | 10.1810 | 5.2380 | $\rho^2$ |
| $Y_{20}$ | -54.24 | -27.91 | $\rho^2$ |
| $Y_{11}$ | −0.2958 | −0.1092 | $\rho^3$ |
| $Y_{02}$ | −4.87 × 10⁻⁴ | −1.29 × 10⁻⁴ | $\rho^4$ |
| $Y_{00}$ | 1.100 | 0.566 | $\rho^2$ |

For an independent comparison, diagonalise (4) with the full model potential. The basis consists of sinc functions on a uniform grid from $\xi$ = −0.45 to 0.80 in steps of 0.025. The table compares the eigenvalues for the H species with the sum (3) over the six tabulated coefficients.

| $v$ | $J$ | Six terms (cm⁻¹) | Diagonalisation (cm⁻¹) | Diagonalisation minus sum (cm⁻¹) |
|---|---|---|---|---|
| 0 | 0 | 1459.07 | 1459.04 | -0.037 |
| 0 | 1 | 1479.14 | 1479.10 | -0.038 |
| 0 | 2 | 1519.25 | 1519.21 | -0.040 |
| 1 | 0 | 4293.65 | 4293.33 | -0.319 |
| 1 | 1 | 4313.13 | 4312.80 | -0.322 |
| 2 | 0 | 7019.74 | 7018.52 | -1.221 |

In the six-term sum, each of the following combinations isolates one coefficient. Evaluated with the numerical eigenvalues, they give

- for $Y_{20}$: $\frac12(E_{20}-2E_{10}+E_{00})$ = −54.55 cm⁻¹;
- for $Y_{11}$: $\frac12(E_{11}-E_{10}-E_{01}+E_{00})$ = −0.2971 cm⁻¹;
- for $Y_{02}$: $\frac1{24}(E_{02}-3E_{01}+2E_{00})$ = −4.85 × 10⁻⁴ cm⁻¹.

All three agree with (22) within 2 percent.

Without $Y_{00}$, the sum for the ground level lies 1.06 cm⁻¹ below the eigenvalue. Including $Y_{00}$ reduces the size of the discrepancy more than tenfold, to 0.037 cm⁻¹. For the D species the discrepancy is 0.014 cm⁻¹. The ratio of the two, D to H, is 0.37, against $\rho^3$ = 0.37 for the remainder of order $a_0\delta^3$ in (25).